# Equilibrium shape of a rectangular island with unequal edge tensions: verification in Python

```python
"""Equilibrium shape of a rectangular one-layer island of fixed area.

Result under test: with edge energy E = 2*(g1*L + g2*W) and L*W = A fixed,
the minimum lies at L/W = g2/g1, so tensions 1:3 give cheap edges 3 times
as long as the dear ones.
g1, g2 : line tensions of the cheap and dear edges (eV/angstrom)
L, W   : lengths of the cheap and dear edges (angstrom)
A      : island area (angstrom^2)
The example uses rough typical values for an island on Si(001).
"""
import random
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar


def edge_energy(length, width, cheap, dear):
    """Sum of tension times length around the four sides."""
    sides = [(length, cheap), (width, dear), (length, cheap), (width, dear)]
    return sum(size * tension for size, tension in sides)


# Numerical minimum against the derived lengths, for several tensions
def numerical_length(cheap, dear, area):
    found = minimize_scalar(
        lambda x: edge_energy(np.exp(x), area / np.exp(x), cheap, dear),
        bounds=(np.log(area) / 2 - 4, np.log(area) / 2 + 4),
        method="bounded", options={"xatol": 1e-10})
    return np.exp(found.x)


g1, g2, A = 0.008, 0.024, 30000.0
for cheap, dear, area in [(g1, g2, A), (1.0, 7.0, 50.0), (2.0, 2.5, 9.0)]:
    L_num = numerical_length(cheap, dear, area)
    assert abs(L_num / np.sqrt(area * dear / cheap) - 1) < 1e-6
    assert abs(L_num**2 / area / (dear / cheap) - 1) < 1e-6

# Symbolic check of the derivatives and of the completed square
s1, s2, sL, sA = sp.symbols("s1 s2 sL sA", positive=True)
E_sym = edge_energy(sL, sA / sL, s1, s2)
assert sp.simplify(sp.diff(E_sym, sL).subs(sL, sp.sqrt(sA * s2 / s1))) == 0
assert sp.simplify(sp.diff(E_sym, sL, 2) - 4 * s2 * sA / sL**3) == 0
square_form = 2 * (sp.sqrt(s1 * sL) - sp.sqrt(s2 * sA / sL))**2
gap = E_sym - 4 * sp.sqrt(s1 * s2 * sA) - square_form
assert sp.simplify(sp.expand(gap)) == 0

L = np.sqrt(A * g2 / g1)
W = A / L
E0 = edge_energy(L, W, g1, g2)
assert abs(E0 - 4 * np.sqrt(g1 * g2 * A)) < 1e-10
assert abs(g1 * L - g2 * W) < 1e-10
for u in (-1.3, -0.2, 0.4, 1.0):
    direct = edge_energy(L * np.exp(u), W * np.exp(-u), g1, g2)
    assert abs(direct - E0 * np.cosh(u)) < 1e-10


# Islands of square cells: count exposed cell sides, cheap 1 and dear 3
def cell_energy(cells):
    total = 0
    for x, y in cells:
        total += ((x, y + 1) not in cells) + ((x, y - 1) not in cells)
        total += 3 * (((x + 1, y) not in cells) + ((x - 1, y) not in cells))
    return total


def partitions(total, largest):
    if total == 0:
        yield ()
        return
    for first in range(min(total, largest), 0, -1):
        for rest in partitions(total - first, first):
            yield (first,) + rest


n_cells = 27
stair = []
for rows in partitions(n_cells, n_cells):
    cells = {(x, y) for y, size in enumerate(rows) for x in range(size)}
    stair.append((cell_energy(cells), rows))
stair.sort()
best_energy, best_rows = stair[0]
assert best_rows == (9, 9, 9)
assert stair[1][0] > best_energy

rng = random.Random(5)
random_energies = []
for trial in range(300):
    cells = {(0, 0)}
    while len(cells) < n_cells:
        x, y = rng.choice(sorted(cells))
        dx, dy = rng.choice([(1, 0), (-1, 0), (0, 1), (0, -1)])
        cells.add((x + dx, y + dy))
    span_x = len({x for x, y in cells})
    span_y = len({y for x, y in cells})
    energy = cell_energy(cells)
    assert energy >= edge_energy(span_x, span_y, 1, 3)
    assert span_x * span_y >= n_cells
    assert energy >= best_energy
    random_energies.append(energy)

# Thermal kinks: free energy per site from the sum over kink depths
T = 900.0
kT = const.k * T / const.e
b = 7.7   # rough dimer-row spacing on Si(001), angstrom


def lowered_tension(tension, other):
    kink = b * other
    return tension - kT / b * np.log(1 / np.tanh(kink / (2 * kT)))


depths = np.arange(-500, 501)
for tension, other in [(g1, g2), (g2, g1)]:
    site_sum = np.exp(-(b * tension + abs(depths) * b * other) / kT).sum()
    from_sum = -kT * np.log(site_sum) / b
    assert abs(from_sum - lowered_tension(tension, other)) < 1e-10
g1_T, g2_T = lowered_tension(g1, g2), lowered_tension(g2, g1)
assert 0 < g1_T < g1 and 0 < g2_T < g2

# Shape fluctuations: Boltzmann average over u at fixed area
def weight(u):
    return np.exp(-(edge_energy(L * np.exp(u), W * np.exp(-u), g1, g2)
                    - E0) / kT)


norm = quad(weight, -1.5, 1.5, points=[0])[0]
mean_u2 = quad(lambda u: u * u * weight(u), -1.5, 1.5, points=[0])[0] / norm
# The quartic term of cosh lowers the harmonic value by a fraction kT/(2 E0)
assert abs(mean_u2 / (kT / E0) - 1) < 0.01
u_rms = np.sqrt(kT / E0)

# Strain: opposite line forces on an isotropic elastic half-space
F, mu, nu = 0.07, 0.4, 0.25   # rough: eV/angstrom^2, eV/angstrom^3, none


def point_response(x, y):
    """Surface displacement along x per unit point force along x."""
    r = np.hypot(x, y)
    return ((1 - nu) / r + nu * x * x / r**3) / (2 * np.pi * mu)


def line_integrand(s):
    y = W * np.sinh(s)
    change = point_response(W, y) - point_response(b, y)
    return 2 * change * W * np.cosh(s)


line_change = quad(line_integrand, 0, 15, limit=200)[0]
pair_energy = F**2 * line_change        # forces F and -F, per length
strain_drop = F**2 * (1 - nu) / (2 * np.pi * mu) * np.log(W / b)
assert abs(-pair_energy / 2 / strain_drop - 1) < 1e-5

E_square = edge_energy(np.sqrt(A), np.sqrt(A), g1, g2)
E_turned = edge_energy(W, L, g1, g2)
assert E0 < E_square < E_turned
hartree = const.physical_constants["Hartree energy in eV"][0]
nm = const.angstrom / const.nano

print(f"cheap tension g1 (rough input) = {g1:.3f} eV/angstrom")
print(f"dear tension g2 (rough input) = {g2:.3f} eV/angstrom")
print(f"area A (input) = {A:.0f} angstrom^2")
print(f"cheap edge L = {L:.1f} angstrom = {L * nm:.2f} nm")
print(f"dear edge W = {W:.1f} angstrom = {W * nm:.2f} nm")
print(f"L/W, formula = {L / W:.4f}")
print(f"L/W, numerical minimum = {numerical_length(g1, g2, A)**2 / A:.4f}")
print(f"energy of both cheap edges = {2 * g1 * L:.3f} eV")
print(f"energy of both dear edges = {2 * g2 * W:.3f} eV")
print(f"minimum energy E0 = {E0:.3f} eV = {E0 / hartree:.4f} hartree")
print(f"square: side = {np.sqrt(A):.1f} angstrom")
print(f"square: energy = {E_square:.3f} eV")
print(f"square: excess over E0 = {100 * (E_square / E0 - 1):.1f} percent")
print(f"rectangle turned the wrong way: energy = {E_turned:.3f} eV")
print(f"cell islands: cells = {n_cells}")
print(f"cell islands: staircase shapes tried = {len(stair)}")
print(f"cell islands: best = {best_rows[0]} by {len(best_rows)} cells")
print(f"cell islands: best energy = {best_energy} cheap cell sides")
print(f"cell islands: next energy = {stair[1][0]} cheap cell sides")
print(f"random islands tried = {len(random_energies)}")
print(f"random islands: lowest energy = {min(random_energies)} "
      "cheap cell sides")
print(f"temperature (input) = {T:.0f} K")
print(f"kT = {kT:.4f} eV")
print(f"row spacing b (rough input) = {b:.1f} angstrom")
print(f"kink energy in cheap edge = {b * g2:.3f} eV")
print(f"kink energy in dear edge = {b * g1:.3f} eV")
print(f"cheap tension with kinks = {g1_T:.4f} eV/angstrom")
print(f"dear tension with kinks = {g2_T:.4f} eV/angstrom")
print(f"tension ratio with kinks = {g2_T / g1_T:.2f}")
print(f"rms u = {u_rms:.3f}")
print(f"L/W at u = -rms: {L / W * np.exp(-2 * u_rms):.2f}")
print(f"L/W at u = +rms: {L / W * np.exp(2 * u_rms):.2f}")
print(f"line force F (rough input) = {F:.2f} eV/angstrom^2")
print(f"shear modulus mu (rough input) = {mu:.1f} eV/angstrom^3")
print(f"Poisson ratio nu (rough input) = {nu:.2f}")
print(f"strain lowering per long edge = {strain_drop:.4f} eV/angstrom")
print(f"strain lowering / g1 = {strain_drop / g1:.2f}")
print(f"dimer rows across the width W/b = {W / b:.1f}")
print(f"one row as share of the width = {100 * b / W:.1f} percent")
print("tests ok")
```

Running it gives:

```
cheap tension g1 (rough input) = 0.008 eV/angstrom
dear tension g2 (rough input) = 0.024 eV/angstrom
area A (input) = 30000 angstrom^2
cheap edge L = 300.0 angstrom = 30.00 nm
dear edge W = 100.0 angstrom = 10.00 nm
L/W, formula = 3.0000
L/W, numerical minimum = 3.0000
energy of both cheap edges = 4.800 eV
energy of both dear edges = 4.800 eV
minimum energy E0 = 9.600 eV = 0.3528 hartree
square: side = 173.2 angstrom
square: energy = 11.085 eV
square: excess over E0 = 15.5 percent
rectangle turned the wrong way: energy = 16.000 eV
cell islands: cells = 27
cell islands: staircase shapes tried = 3010
cell islands: best = 9 by 3 cells
cell islands: best energy = 36 cheap cell sides
cell islands: next energy = 38 cheap cell sides
random islands tried = 300
random islands: lowest energy = 46 cheap cell sides
temperature (input) = 900 K
kT = 0.0776 eV
row spacing b (rough input) = 7.7 angstrom
kink energy in cheap edge = 0.185 eV
kink energy in dear edge = 0.062 eV
cheap tension with kinks = 0.0061 eV/angstrom
dear tension with kinks = 0.0142 eV/angstrom
tension ratio with kinks = 2.31
rms u = 0.090
L/W at u = -rms: 2.51
L/W at u = +rms: 3.59
line force F (rough input) = 0.07 eV/angstrom^2
shear modulus mu (rough input) = 0.4 eV/angstrom^3
Poisson ratio nu (rough input) = 0.25
strain lowering per long edge = 0.0037 eV/angstrom
strain lowering / g1 = 0.47
dimer rows across the width W/b = 13.0
one row as share of the width = 7.7 percent
tests ok
```
